\section*{Angular quadrature for acoustic-phonon scattering in a two-dimensional electron gas}

\section{The endpoint at full backscattering}

The acoustic-phonon scattering rate of a degenerate two-dimensional electron gas can be written as an integral over the in-plane momentum transfer $\hbar q$, from $q=0$ to $q=2k_F$. In that form the integrand diverges as $[1-(q/2k_F)^2]^{-1/2}$ at the upper end, where an electron is thrown straight back. The integral is finite, but a standard rule handles it badly. For a GaAs channel at 4~K, Gauss--Legendre quadrature in $q$ has a relative error of 4.1\% with 16 nodes and still 0.84\% with 80. With half the scattering angle as variable, five equally spaced nodes give a relative error of $1.2\times10^{-11}$.

The singularity belongs to the variable $q$, not to the collision process. This section derives the rate, shows where the singularity enters, and finds how many nodes the angular form needs.

\section{The collision integral}

\subsection{Model and definition of the rate}

The electrons have an isotropic parabolic mass $m$, two spin states, density $n=k_F^2/2\pi$, and occupy one subband of an infinite well of width $L$. They couple through a deformation potential $D$ to bulk longitudinal phonons with $\omega=sQ$, $Q^2=q^2+q_z^2$, in a crystal of mass density $\rho$. The phonons stay in equilibrium, with occupation $n_Q$. Let $\beta=1/k_BT$, and let $f$ be the Fermi function.

In a weak force $F$ along $x$, write the deviation from equilibrium as $(-\partial f/\partial E)\Phi_{\mathbf k}$. The linearized Boltzmann equation is
\begin{equation}
F v_x\Big(-\frac{\partial f}{\partial E}\Big)=\beta\sum_{\mathbf k'}P_{\mathbf k\mathbf k'}(\Phi_{\mathbf k}-\Phi_{\mathbf k'}),\qquad P_{\mathbf k\mathbf k'}=f(1-f')W_{\mathbf k\to\mathbf k'},
\end{equation}
where $P$ is symmetric by detailed balance. Take the drift function $\Phi=ck_x$, multiply by $k_x$ and sum over $\mathbf k$. Symmetrizing the right side gives $c/\tau$ times $\sum(-\partial f/\partial E)k_x^2$, with
\begin{equation}
\frac1\tau=\frac{\tfrac{\beta}{2}\sum_{\mathbf k\mathbf k'}P_{\mathbf k\mathbf k'}(k_x-k_x')^2}{\sum_{\mathbf k}(-\partial f/\partial E)k_x^2}.
\label{def}
\end{equation}
Since $v_x=\hbar k_x/m$, it follows that $c=F\hbar\tau/m$, which is a drift velocity $F\tau/m$ and a mobility $\mu=e\tau/m$. The collision operator $C$ is positive. With $b=(-\partial f/\partial E)k_x$, the Cauchy--Schwarz inequality gives $\langle b,C^{-1}b\rangle\ge\langle k_x,b\rangle^2/\langle k_x,Ck_x\rangle$, so this $\mu$ is a lower bound within the linearized model.

The denominator, per spin and area, uses the density of states $g=m/2\pi\hbar^2$ and the average $k_x^2\to k^2/2=mE/\hbar^2$:
\begin{equation}
\frac{m}{\hbar^2}\,g\int_0^\infty E\Big(-\frac{\partial f}{\partial E}\Big)dE=\frac{m}{\hbar^2}\,g\int_0^\infty f\,dE=\frac{mn}{2\hbar^2}.
\label{den}
\end{equation}

\subsection{The numerator and its natural variables}

In the numerator, exchanging $\mathbf k$ and $\mathbf k'$ turns the emission term into the absorption term, because $f'(1-f)(n_Q+1)=f(1-f')n_Q$ when $E'=E+\hbar\omega$. The two are equal, which cancels the factor $\tfrac12$. Isotropy replaces $(k_x-k_x')^2$ by $q^2/2$. The squared matrix element, times the volume, is $C_Q=\hbar D^2Q|I(q_z)|^2/(2\rho s)$, with the well form factor
\begin{equation}
I(q_z)=\frac2L\int_0^L\sin^2\!\frac{\pi z}{L}\,e^{iq_zz}dz,\qquad |I|^2=\left[\frac{\sin y}{y(1-y^2/\pi^2)}\right]^2,\quad y=\frac{q_zL}{2}.
\end{equation}

Energy conservation requires $\hbar^2(2k_\parallel q+q^2)/2m=\hbar\omega$, where $k_\parallel$ is the component of $\mathbf k$ along $\mathbf q$. Hence $k_\parallel=m\omega/\hbar q-q/2$, and the delta function contributes $m/\hbar^2q$. The perpendicular component $k_\perp$ stays free, and its two signs give a factor 2. With $d^2q\to2\pi q\,dq$ the numerator is
\begin{align}
\mathcal N&=\beta\int\frac{q\,dq}{2\pi}\int\frac{dq_z}{2\pi}\,\frac{q^2}{2}\,\frac{2\pi}{\hbar}C_Qn_Q\,\frac{2}{4\pi^2}\frac{m}{\hbar^2q}\int_0^\infty\!dk_\perp f(1-f')\nonumber\\
&=\frac{\beta m}{4\pi^2\hbar^3}\int dq\,dk_\perp\int\frac{dq_z}{2\pi}\,q^2C_Qn_Qf(1-f').
\label{num}
\end{align}
Now use polar coordinates in the plane of $q/2$ and $k_\perp$:
\begin{equation}
q=2r\sin\varphi,\qquad k_\perp=r\cos\varphi,\qquad dq\,dk_\perp=2r\,dr\,d\varphi=\frac{2m}{\hbar^2}dE_r\,d\varphi,
\end{equation}
with $E_r=\hbar^2r^2/2m$ and $0<\varphi<\pi/2$. The initial energy becomes
\begin{equation}
E=\frac{\hbar^2}{2m}\Big[\Big(\frac{m\omega}{\hbar q}-\frac q2\Big)^2+k_\perp^2\Big]=E_r-\frac{\hbar\omega}2+\frac m2\Big(\frac{\omega}{q}\Big)^2,
\label{energy}
\end{equation}
and the final energy is $E+\hbar\omega$. No approximation has been made in this change of variables, and no inverse square root has appeared: the endpoint singularity is absent from the inelastic integral too. The last term of \eqref{energy} grows without limit as $q\to0$, however, so the very fast convergence found below belongs to the quasi-elastic form.

\subsection{Quasi-elastic limit}

When $k_BT\ll E_F$ and $s\ll v_F$, the last term of \eqref{energy} may be dropped and $r$ set to $k_F$ in the smooth factors. The dropped term is large only at very small $q$, where the factor $q^2$ makes the contribution to the rate small. Then $q=2k_F\sin\varphi$, and $\varphi$ is half the scattering angle. Since $f'(1-f)=e^{-\beta\hbar\omega}f(1-f')$, subtraction gives $f-f'=f(1-f')(1-e^{-\beta\hbar\omega})$, so that
\begin{equation}
\int f(1-f')\,dE_r=(n_Q+1)\int(f-f')\,dE_r=\hbar\omega(n_Q+1).
\end{equation}
With $x=\beta\hbar sQ$ and $q^2=4k_F^2\sin^2\varphi$, dividing $\mathcal N$ by $mn/2\hbar^2=mk_F^2/4\pi\hbar^2$ gives
\begin{equation}
\frac1\tau=\frac{8m}{\pi\hbar^3}\int_0^{\pi/2}\!d\varphi\,\sin^2\varphi\int\frac{dq_z}{2\pi}\,C_Q\,x\,n_Q(n_Q+1).
\end{equation}
Because $n_Q(n_Q+1)=1/[4\sinh^2(x/2)]$ and $\hbar Q=xk_BT/s$, the inner integrand equals $(D^2k_BT/2\rho s^2)|I|^2B(x)$ with
\begin{equation}
B(x)=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .
\end{equation}
At high temperature $B\to1$. The angular integral is then $\pi/4$, and $\int|I|^2dq_z/2\pi=\int|\psi|^4dz=3/2L$. Separating this equipartition value leaves
\begin{align}
\frac1\tau&=\frac{J}{\tau_{\rm eq}},\qquad \frac1{\tau_{\rm eq}}=\frac{3mD^2k_BT}{2\hbar^3\rho s^2L},\\
J&=\frac{2L}{3}\,\frac4\pi\int_0^{\pi/2}\!d\varphi\,\sin^2\varphi\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}|I(q_z)|^2B(x).
\label{J}
\end{align}
The temperature scale is $k_BT_{BG}=2\hbar sk_F$, the energy of an in-plane phonon that reverses an electron at the Fermi level.

\subsection{Low-temperature limit}

Let $q_T=k_BT/\hbar s$. For $T\ll T_{BG}$ and $q_TL\ll1$, only small $q$ and $q_z$ count, so $|I|\to1$ and $d\varphi\to dq/2k_F$. In polar coordinates in the $(q,q_z)$ half-plane,
\begin{equation}
\int_{q>0}q^2B\,dq\,dq_z=\frac\pi2q_T^4\int_0^\infty\frac{x^5e^x}{(e^x-1)^2}dx=\frac\pi2q_T^4\,120\,\zeta(5).
\end{equation}
Inserting this in \eqref{J} gives $J\to10L\zeta(5)q_T^4/(\pi k_F^3)$, and therefore
\begin{equation}
\frac1\tau\to\frac{15\,\zeta(5)\,mD^2k_BT\,q_T^4}{\pi\hbar^3\rho s^2k_F^3}\propto T^5 .
\end{equation}
The well width has dropped out. At $T/T_{BG}=0.005$ in the example below, the computed rate is 1.0003 times this law.

\section{Error analysis}

\subsection{Gauss--Legendre in the momentum transfer}

Put $t=q/2k_F=\sin\varphi$. Then $d\varphi=dt/\sqrt{1-t^2}$, which is the whole origin of the singularity. Near $t=1$ the $N$-point Gauss--Legendre nodes on $(0,1)$ lie at distances $1-t_j$ proportional to $(N+\frac12)^{-2}$, and their weights scale in the same way. Each end term $w_j(1-t_j)^{-1/2}$ is thus proportional to $(N+\frac12)^{-1}$, and so is the piece of the integral it stands for. The mismatch keeps its shape as $N$ grows, so the error falls as $1/(N+\frac12)$. Between $N=40$ and $80$ this predicts an apparent order $\log_2(80.5/40.5)=0.991$, which is the measured value.

The prefactor contains the $q_z$ integral of $|I|^2B$ at $q=2k_F$. There $B$ is largest at $q_z=0$, where $x=T_{BG}/T$. For $T\ll T_{BG}$ this largest value is about $(T_{BG}/T)^2e^{-T_{BG}/T}$: backscattering is frozen out and the singularity loses its weight. With 16 nodes the relative error is 4.6\% at 10~K but 0.42\% at 1~K.

\subsection{Midpoint rule in the angle}

$B$ is even in $x$, hence a function of $Q^2=4k_F^2\sin^2\varphi+q_z^2$. The integrand $h(\varphi)$ of \eqref{J} is therefore even and $\pi$-periodic, $h=\sum_lc_le^{2il\varphi}$. The midpoint rule with $\varphi_j=(j+\frac12)\pi/2N$, $j=0,\dots,N-1$, is half of a $2N$-point rule over a full period. On those $2N$ points the harmonics with $l=2Np$, $p$ an integer, survive with sign $(-1)^p$, and the others sum to zero. As the exact integral is $\pi c_0/2$, the error is
\begin{equation}
\frac{\pi}{2N}\sum_{j}h(\varphi_j)-\frac\pi2c_0=\pi\sum_{p\ge1}(-1)^pc_{2Np}.
\label{alias}
\end{equation}

The decay of $c_l$ follows from the singularities of $h$ at complex $\varphi$. $B$ has double poles at $x=\pm2\pi i,\pm4\pi i,\dots$. The one nearest the real axis has $x=\pm2\pi i$ and $q_z=0$:
\begin{equation}
2k_F\sin\varphi=\pm2\pi iq_T\;\Rightarrow\;\varphi=\pm ia,\qquad a=\operatorname{arsinh}\frac{2\pi T}{T_{BG}} .
\end{equation}
Thus $c_l\sim e^{-2al}$, and the error falls as $e^{-4Na}$ apart from an algebraic factor.

\subsection{The algebraic factor}

At low temperature this factor can be found. Let $u=q/q_T$, $v=q_z/q_T$ and $\kappa=4NT/T_{BG}$. By \eqref{alias} the relative error is $2|G(\kappa)|/G(0)$, where
\begin{equation}
G(\kappa)=\int du\,dv\,u^2B\,e^{i\kappa u},\qquad G(0)=120\pi\zeta(5).
\end{equation}
Near its pole, $B\approx-4\pi^2/(x-2\pi i)^2$, and for small $v$ the pole lies at $u\approx i(2\pi+v^2/4\pi)$. For large $\kappa$ the residue of the double pole is dominated by the derivative of the exponential. Closing the $u$ contour in the upper half-plane gives
\begin{equation}
G(\kappa)\approx2\pi i\,(-4\pi^2)(i\kappa)(-4\pi^2)e^{-2\pi\kappa}\int dv\,e^{-\kappa v^2/4\pi}=-64\pi^6\sqrt\kappa\,e^{-2\pi\kappa}.
\end{equation}
The relative error is then about $315\sqrt\kappa\,e^{-4Na}$. A factor $10^3$ covers this for $\kappa$ up to 10 and suggests the rule
\begin{equation}
N=\left\lceil\frac{\ln(10^3/\epsilon)}{4a}\right\rceil
\label{rule}
\end{equation}
for a relative error near $\epsilon$. For $\epsilon=10^{-8}$ it gives:
\begin{center}
\begin{tabular}{ccc}
$T/T_{BG}$ & $N$ & relative error\\
0.03 & 34 & $4.5\times10^{-9}$\\
0.10 & 11 & $1.7\times10^{-9}$\\
0.30 & 5 & $3.3\times10^{-10}$\\
1.00 & 3 & $1.6\times10^{-10}$
\end{tabular}
\end{center}
In the first row $\kappa=4.08$, and the estimate is $5\times10^{-9}$. For the other rows, at higher temperature, the factor $10^3$ rests on these measured errors, not on the low-temperature derivation. The rule is meant for $T\le T_{BG}$; above that it can miss the tolerance. For $\epsilon=10^{-8}$ it returns two nodes at $T=2T_{BG}$, with error $3.9\times10^{-8}$, and a single node at $50\,T_{BG}$, with error $8\times10^{-6}$. At 1~K the error falls by a factor $e^{2.125}$ per node between $N=8$ and 14, against $4a=2.193$. The factor $\sqrt N$ accounts for $\ln(14/8)/12=0.047$ of the difference.

For $T\ll T_{BG}$, $a\approx2\pi T/T_{BG}$ and $N$ grows as $T_{BG}/T$. The cost then comes from the narrow forward peak, which the angular substitution does not widen.

\subsection{Procedure}

\begin{enumerate}
\item Compute $k_F$, $q_T$, $T_{BG}$ and $a$, and take $N$ from \eqref{rule}.
\item At each $q_j=2k_F\sin\varphi_j$, integrate $|I|^2B$ over $q_z$ by Gauss--Legendre quadrature. The range may end at $45q_T$, where $B$ is below $10^{-16}$.
\item Multiply by $\sin^2\varphi_j$, sum with equal weights $\pi/2N$, and apply the prefactor of \eqref{J}.
\end{enumerate}
The errors quoted here compare angular or $q$ rules with the $q_z$ grid held fixed; that grid must be converged separately.

\subsection{Screening and piezoelectric coupling}

Static screening divides the potential by $1+q_sF(q)/q$, with $q_s=me^2/(2\pi\varepsilon_0\kappa_s\hbar^2)$, $\kappa_s$ the dielectric constant and $F$ the Coulomb overlap of the well state. This brings in odd powers of $q$. Continued to negative $\varphi$ as an even function, the integrand is no longer analytic at $\varphi=0$, and the argument for the midpoint rule fails: its error falls only algebraically, as $N^{-6}$ for screened deformation coupling and $N^{-4}$ for screened piezoelectric coupling. Gauss--Legendre quadrature in $\varphi$ on $(0,\pi/2)$ needs no periodicity and is used instead.

Piezoelectric coupling replaces $D^2$ by $(eh_{14})^2A/Q^2$. For a unit polarization vector $\mathbf e$, $A=(\mathbf w\cdot\mathbf e)^2$ with $\mathbf w=2(q_yq_z,q_zq_x,q_xq_y)/Q^2$. Averaging over the in-plane direction, where $q_x^2q_y^2\to q^4/8$, gives for the longitudinal mode and for the two transverse modes together
\begin{equation}
A_l=\frac{9q^4q_z^2}{2Q^6},\qquad A_t=\overline{|\mathbf w|^2}-A_l=\frac{4q^2q_z^4+q^6/2}{Q^6}.
\end{equation}
At small $q$ the $q_z$ integral of $|I|^2BA/Q^2$ varies as $1/q$, so after multiplication by $\sin^2\varphi$ the integrand starts as $|\varphi|$. Even without screening, the midpoint error then falls only as $1/N^2$, and Gauss--Legendre quadrature in $\varphi$ is again the better choice.

The deformation and piezoelectric potentials are a quarter period out of phase, so their rates add. For these two couplings, each bare and screened, 24 nodes in $\varphi$ reproduce the 80-node rates at 4~K to rounding error. With 24 nodes in $q$ the worst relative error is 3.4\%.

\section{A GaAs channel at 4 K}

Take $L=10$~nm, $n=3\times10^{11}$~cm$^{-2}$, and rough GaAs values: $m=0.067\,m_e$, $D=8$~eV, $\rho=5.3$~g/cm$^3$, $s=5.2$~km/s (transverse 3.0~km/s), $h_{14}=12$~MV/cm, $\kappa_s=13$. Then $k_F=0.137$~nm$^{-1}$, $E_F=10.7$~meV and $T_{BG}=10.9$~K. The rate and mobility are
\begin{align}
\frac1\tau&=4.94\times10^9\times0.380=1.88\times10^9\ {\rm s^{-1}},\\
\mu&=\frac{1.602\times10^{-19}}{0.067\times9.109\times10^{-31}\times1.88\times10^{9}}\ \frac{\rm m^2}{\rm V\,s}\approx1.4\times10^7\ {\rm cm^2/Vs}.
\end{align}
Between 10~K and 1~K, $J$ falls from 0.80 to 0.0060, and this component of the mobility rises from $2.6\times10^6$ to $3.5\times10^9$~cm$^2$/Vs.

\subsection{Quadrature error and model error}

The small parameters are $k_BT/E_F=0.032$ and $s/v_F=0.022$. A direct sum over initial and final states, with full inelasticity, gives a rate 0.11\% below the quasi-elastic one. With the mass divided by 20 at fixed $k_F$, which reduces both parameters twentyfold, the difference shrinks to 0.0003\%.

With phonon collisions alone, the assumed drift function costs far more. Letting $\Phi/k_x$ depend on energy raises the deformation mobility by 22\%, to $1.7\times10^7$~cm$^2$/Vs; a variational basis and a solution on an energy grid agree on this. The reason lies in the Pauli factors. Let $\xi=(E-\mu_c)/k_BT$, with $\mu_c$ the chemical potential. The loss rate from energy $\xi$ through phonons of reduced energy $x$ is proportional to
\begin{equation}
[n_Q+f(\xi+x)]+[n_Q+1-f(\xi-x)].
\end{equation}
At $\xi=0$ this is $\coth(x/2)-\tanh(x/2)=2/\sinh x$. For $\xi\gg x$ it tends to $\coth(x/2)$, larger by $\cosh^2(x/2)$. Electrons far from the Fermi level scatter faster and carry less drift: relative to its thermal average, $\Phi/k_x$ is 1.33 at $\xi=0$ and 0.14 at $\xi=6$. Eleven correct digits of $J$ are therefore digits of the quasi-elastic value of a bound, not of the mobility. The 22\% belongs to a model without electron--electron collisions. These conserve momentum and pull $\Phi$ back toward $ck_x$. Their rate here is roughly $1.5\times10^{10}$~s$^{-1}$, about eight times $1/\tau$, and a simple momentum-conserving relaxation term at that rate cuts the gain to about 4\% (14\% at a tenth of that rate). In a real channel the constant drift function is thus likely closer to the mobility than the 22\% suggests.

\subsection{Beside a real channel}

Deformation scattering alone does not describe a real GaAs quantum well. With the constant drift function, screening raises the deformation mobility to $3.5\times10^7$~cm$^2$/Vs, and screened piezoelectric scattering alone gives $4.8\times10^7$. Together they give $2.0\times10^7$~cm$^2$/Vs, the more useful acoustic figure. An energy-dependent drift function would raise it by about 20\% without electron--electron collisions and by only a few percent with them. It also depends strongly on $D$: values of 12 to 13.5~eV, often fitted to screened two-dimensional gases, give $1.2\times10^7$ to $1.0\times10^7$~cm$^2$/Vs. The assumption that real samples break most plainly is the absence of disorder. A clean background of $10^{14}$~cm$^{-3}$ charged impurities, estimated for an electron sheet of zero thickness, gives $1.3\times10^7$; adding the rates lowers the total to about $8\times10^6$~cm$^2$/Vs. With the form factors of the 10~nm well, which weaken the screening, these figures become $1.1\times10^7$ and $7\times10^6$. Remote dopants and interface roughness, which matters in narrow wells, would lower it further and are not sized here.

The other corrections estimated here are smaller. To first order in energy over gap, a two-band model with a 1.5~eV gap makes the mass 9\% heavier, and since $\mu\propto m^{-2}$ at fixed $k_F$ for deformation scattering, that mobility drops by 16\%. A 12~nm well lowers the deformation rate by 7\%. In the infinite well the second subband lies 168~meV higher (finite barriers reduce this), and optical phonons have an occupation near $10^{-45}$. Linear response sets a tight limit on the field: at $2.0\times10^7$~cm$^2$/Vs the drift velocity reaches the longitudinal sound velocity at 0.026~V/cm. It reaches the transverse sound velocity already at 0.015~V/cm, and the transverse modes carry 85\% of the screened piezoelectric rate. At such fields the Doppler shift $\hbar qv_d$ is no longer small beside the phonon energy, a linear energy balance puts the electron temperature about 10\% above the lattice near 0.014~V/cm, and the linearized rate is only approximate. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
mass 0.067 m_e; D 8.0 eV; density 5.3 g/cm3
sound speeds: long. 5.2, trans. 3.0 km/s
h14 12 MV/cm; dielectric constant 13
well width 10 nm; electrons 3.0e+11 cm^-2
kF 0.1373 nm^-1; EF 10.72 meV; T_BG 10.91 K
T 4 K: kT/EF 0.0322; s/vF 0.0219
equipartition rate at 4 K: 4.9418e+09 1/s
J at 4 K: 0.380230; adaptive q quadrature 0.380230
deformation rate 1.8790e+09 1/s
T (K), J, deformation mobility (cm2/Vs), 16-node errors q, phi:
     1 0.00603 3.526e+09 4.2e-03 2.7e-13
     2 0.08569 1.240e+08 2.7e-02 2.2e-16
     4 0.38023 1.397e+07 4.1e-02 1.1e-16
    10 0.80450 2.641e+06 4.6e-02 2.2e-16
midpoint in phi at 4 K, N and relative error:
  2 7.4e-04
  3 2.2e-06
  4 5.5e-09
  5 1.2e-11
q rule at 4 K: error N=40 1.68e-02, N=80 8.43e-03, order 0.991
phi rule at 1 K: exponent per node 2.125, law 4a 2.193
node rule for tolerance 1e-08: T/T_BG, N, error
  0.03  34 4.5e-09
  0.10  11 1.7e-09
  0.30   5 3.3e-10
  1.00   3 1.6e-10
J at 3000 K (formal limit): 0.999997
rate / T^5 law at T/T_BG = 0.005: 1.00032
full state sum 1.87695e+09, shell form 1.87695e+09 1/s
inelastic and thermal shift of rate: -0.111 %
same shift with mass/20: -0.00029 %
mobility gain, energy-dependent drift: basis 22.25 %, grid 22.19 %
  polynomial basis, 3 and 4 terms: 17.25, 19.21 %
  drift function (average 1) at E-mu = 0: 1.332, 6 kT: 0.142
  deformation mobility with gain: 1.708e+07 cm2/Vs
mobilities at 4 K, constant drift function (cm2/Vs):
  deformation, bare: 1.397e+07
  deformation, screened: 3.490e+07
  piezoelectric, bare: 1.699e+07
  piezoelectric, screened: 4.809e+07
  both, bare: 7.667e+06; both, screened: 2.022e+07
24 nodes, worst of four rates: phi 4.4e-16, q 3.4e-02
impurities 1e+14 cm^-3, thin-sheet mobility: 1.34e+07 cm2/Vs
nonparabolic mass factor 1.089; mobility factor 0.843
well 12 nm instead: deformation rate changes -6.9 %
second subband above first: 168 meV
optical-phonon occupation: 10^-45
field for drift at sound speed (both, screened): 0.026 V/cm
\end{verbatim}
